# Length-to-diameter ratio of a two-photon threshold voxel in a Gaussian focus: a program that tests the result

```python
"""Shape of a two-photon threshold voxel in a Gaussian focus.

Result under test: for a paraxial Gaussian focus the voxel in which the
two-photon dose (proportional to intensity squared) exceeds a threshold has
    length / diameter = sqrt(2) (zR/w) sqrt((p-1)/ln p) -> sqrt(2) zR/w
as p -> 1 from above.
w  : waist radius at which intensity is 1/e^2 of its peak
zR : Rayleigh length, k w^2 / 2, with k the wavenumber in the resist
p  : peak intensity / threshold intensity (dose excess is p^2)
The focus is built by summing plane waves; the voxel is found by root finding.
Lengths are in nm.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.special import j0

# Rough typical inputs for two-photon polymerisation of an acrylate resist
wavelength = 780.0
index = 1.50
waist = 600.0
p_example = 1.05
pupil_na = 1.40
blur_rms = 50.0
oil_index = 1.518
depth = 50000.0
power_change = 0.01

k0 = 2 * np.pi / wavelength
k = index * k0
zr = k * waist**2 / 2
limit = np.sqrt(2) * zr / waist
photon_ev = const.h * const.c / (wavelength * 1e-9) / const.e

# Rayleigh length from photon energy in atomic units
hartree_ev = const.value("Hartree energy in eV")
bohr_nm = const.value("Bohr radius") * 1e9
omega_au = photon_ev / hartree_ev
c_au = 1 / const.fine_structure
zr_au = index * omega_au * (waist / bohr_nm)**2 / (2 * c_au)
assert abs(zr_au * bohr_nm / zr - 1) < 1e-7

nodes, node_weights = np.polynomial.legendre.leggauss(400)


def plane_waves(q_max, paraxial):
    """Transverse wavenumbers, normalised amplitudes, axial wavenumbers."""
    q = q_max * (nodes + 1) / 2
    amplitude = node_weights * q * np.exp(-(q * waist)**2 / 4)
    amplitude = amplitude / amplitude.sum()
    kz = k - q**2 / (2 * k) if paraxial else np.sqrt(k**2 - q**2)
    return q, amplitude, kz


parax = plane_waves(12 / waist, True)
wide = plane_waves(pupil_na * k0, False)


def intensity(r, z, waves):
    q, amplitude, kz = waves
    field = np.sum(amplitude * j0(q * r) * np.exp(1j * (kz - k) * z))
    return abs(field)**2


def voxel(dose_excess, order=2, waves=parax):
    """Length and waist-plane diameter from the dose threshold."""
    threshold = 1 / dose_excess
    half = brentq(lambda z: intensity(0, z, waves)**order - threshold,
                  0, 3 * zr, xtol=1e-9)
    radius = brentq(lambda r: intensity(r, 0, waves)**order - threshold,
                    0, 3 * waist, xtol=1e-9)
    return 2 * half, 2 * radius


def contour_radius(z, p):
    return brentq(lambda r: intensity(r, z, parax) - 1 / p,
                  0, 3 * waist, xtol=1e-9)


# The plane-wave sum gives the Gaussian-beam intensity
for r, z in [(0, 0.7 * zr), (0.8 * waist, 0), (0.6 * waist, 1.3 * zr)]:
    s = 1 + (z / zr)**2
    gaussian = np.exp(-2 * r**2 / (waist**2 * s)) / s
    assert abs(intensity(r, z, parax) - gaussian) < 1e-10

# Length and diameter at several excesses
table = []
for p in (1.001, 1.01, 1.05, 1.2, 1.5, 2.0):
    length, diameter = voxel(p**2)
    assert abs(length / (2 * zr * np.sqrt(p - 1)) - 1) < 1e-7
    assert abs(diameter / (waist * np.sqrt(2 * np.log(p))) - 1) < 1e-7
    table.append((p, length, diameter, length / diameter))

# Limit and leading correction (p-1)/4; remainder is of second order
for p, _, _, ratio in table[:2]:
    eps = p - 1
    assert abs(ratio / limit - 1 - eps / 4) < 0.1 * eps**2 + 1e-7

# Same limit for one-, two- and three-photon dose at fixed dose excess
order_ratios = []
for order in (1, 2, 3):
    length, diameter = voxel(1.001, order)
    assert abs(length / diameter / limit - 1) < 3e-4
    length, diameter = voxel(1.1025, order)
    order_ratios.append((order, length, diameter, length / diameter))

# The waist is widest below p = e, but not above it
waist_radius = contour_radius(0, p_example)
for fraction in (0.1, 0.3, 0.6, 0.9):
    z = fraction * zr * np.sqrt(p_example - 1)
    assert contour_radius(z, p_example) < waist_radius
waist_radius_e = contour_radius(0, 2.6)
assert all(contour_radius(f * zr, 2.6) < waist_radius_e
           for f in (0.1, 0.3, 0.6, 1.0))
p_high = 5.0
best = minimize_scalar(lambda z: -contour_radius(z, p_high),
                       bounds=(0, 1.9 * zr), method="bounded")
widest = -best.fun
assert abs(widest / (waist * np.sqrt(p_high / (2 * np.e))) - 1) < 1e-6
assert widest > 1.01 * contour_radius(0, p_high)

# A small voxel is an ellipsoid
length, diameter = voxel(1.001**2)
mid_radius = contour_radius(length / 4, 1.001)
assert abs((2 * mid_radius / diameter)**2 + 0.25 - 1) < 1e-3


def curvature_ratio(waves):
    """Near-threshold length/diameter from spreads of wavenumbers."""
    q, a, kz = waves
    mean_kz = np.sum(a * kz)
    variance = np.sum(a * (kz - mean_kz)**2)
    radial = np.sum(a * q**2) / 2
    return np.sqrt(radial / variance), radial, variance


assert abs(curvature_ratio(parax)[0] / limit - 1) < 1e-9

# Neglected effect: nonparaxial propagation, with and without pupil cut
ratio_wide, radial_wide, variance_wide = curvature_ratio(wide)
length, diameter = voxel(1.001**2, waves=wide)
assert abs(length / diameter / ratio_wide - 1) < 1e-3
ratio_uncut = curvature_ratio(plane_waves(k, False))[0]
ratio_cut_parax = curvature_ratio(plane_waves(pupil_na * k0, True))[0]

# Neglected effect: longitudinal field, for a response to total |E|^2.
# No plane wave has a y component here; a lens that rotates the field of
# each ray gives nearly twice the widening for the same Gaussian weights.
q, amp, kz = wide
long_slope = np.sum(amp * q**2 / (2 * kz))
radial_along = radial_wide - long_slope**2
widening = np.sqrt(radial_wide / radial_along) - 1
angles = 2 * np.pi * np.arange(64) / 64
x_test = 0.02 * waist
kx = q[:, None] * np.cos(angles)
phase = np.exp(1j * kx * x_test)
ex = np.sum(amp[:, None] * phase) / 64
ez = np.sum(-amp[:, None] * kx / kz[:, None] * phase) / 64
drop = 1 - abs(ex)**2 - abs(ez)**2
assert abs(drop / (radial_along * x_test**2) - 1) < 2e-3


def blurred_ratio(b):
    """Near-threshold ratio after isotropic Gaussian blur of the dose."""
    t = 8 * b * nodes
    kernel = 8 * b * node_weights * np.exp(-t**2 / (2 * b**2))
    kernel = kernel / (b * np.sqrt(2 * np.pi))
    s = 1 + (t / zr)**2
    own = waist**2 * s / 8
    total = own + b**2
    axial_dose = own / total / s**2
    d_rr = -np.sum(kernel * axial_dose / total)
    d_zz = np.sum(kernel * (t**2 / b**2 - 1) / b**2 * axial_dose)
    return np.sqrt(d_rr / d_zz)


assert abs(blurred_ratio(5.0) / limit - 1) < 1e-3
ratio_blur = blurred_ratio(blur_rms)

# Neglected effect: index mismatch, after the best refocusing
kz_oil = np.sqrt((oil_index * k0)**2 - q**2)
aberration = depth * (kz - kz_oil)
basis = np.column_stack([np.ones_like(q), kz / k])
root = np.sqrt(amp)
fit = np.linalg.lstsq(basis * root[:, None], aberration * root, rcond=None)[0]
residual = aberration - basis @ fit
phase_rms = np.sqrt(np.sum(amp * residual**2))
peak_loss = 1 - abs(np.sum(amp * np.exp(1j * residual)))**2

# Worked example and its response to laser power
length, diameter = voxel(p_example**2)
length_up, diameter_up = voxel((p_example * (1 + power_change))**2)
ratio = length / diameter
ratio_up = length_up / diameter_up


def percent(new, old):
    return 100 * (new / old - 1)


print(f"Vacuum wavelength: {wavelength:.0f} nm")
print(f"Photon energy: {photon_ev:.3f} eV")
print(f"Resist index: {index:.2f}")
print(f"Waist radius w: {waist:.0f} nm")
print(f"Gaussian numerical aperture 2/(k0 w): {2 / (k0 * waist):.3f}")
print(f"Rayleigh length zR: {zr:.1f} nm")
print(f"zR/w: {zr / waist:.4f}")
print(f"Limit sqrt(2) zR/w: {limit:.4f}")
print(f"Example intensity excess p: {p_example:.3f}")
print(f"Example dose excess p^2: {p_example**2:.4f}")
print(f"Voxel length L: {length:.1f} nm")
print(f"Voxel diameter d: {diameter:.1f} nm")
print(f"Voxel ratio L/d: {ratio:.4f}")
print(f"Ratio above limit: {percent(ratio, limit):.2f} %")
print("Approach to limit: p, L (nm), d (nm), L/d, above limit (%)")
for p, ln, di, ra in table:
    print(f"  {p:.3f} {ln:8.1f} {di:7.1f} {ra:.4f} {percent(ra, limit):.3f}")
print("Dose excess 1.1025: photon order, L (nm), d (nm), L/d")
for order, ln, di, ra in order_ratios:
    print(f"  {order} {ln:8.1f} {di:7.1f} {ra:.4f}")
print(f"Dumbbell case p: {p_high:.1f}")
print(f"  radius at waist: {contour_radius(0, p_high):.1f} nm")
print(f"  largest radius: {widest:.1f} nm")
print(f"  distance from waist: {best.x:.0f} nm")
print("Neglected effects on the near-threshold ratio")
print(f"  pupil numerical aperture: {pupil_na:.2f}")
print(f"  pupil cut alone: {percent(ratio_cut_parax, limit):.2f} %")
print(f"  nonparaxial, no pupil cut: {percent(ratio_uncut, limit):.2f} %")
print(f"  nonparaxial with pupil: {percent(ratio_wide, limit):.2f} %")
print(f"  nonparaxial ratio with pupil: {ratio_wide:.4f}")
print(f"  widening along polarisation, if no plane wave has Ey: {100 * widening:.2f} %")
print(f"  assumed blur, rms per axis: {blur_rms:.0f} nm")
print(f"  blur changes ratio by: {percent(ratio_blur, limit):.2f} %")
print(f"Immersion oil index: {oil_index:.3f}")
print(f"Assumed nominal focal depth in resist: {depth / 1000:.0f} um")
print(f"  residual phase error, rms: {phase_rms:.4f} rad")
print(f"  loss of peak intensity: {100 * peak_loss:.3f} %")
print(f"Laser power raised by: {100 * power_change:.1f} %")
print(f"  length changes by: {percent(length_up, length):.2f} %")
print(f"  diameter changes by: {percent(diameter_up, diameter):.2f} %")
print(f"  ratio changes by: {percent(ratio_up, ratio):.2f} %")
print("OK")
```

Printed output:

```
Vacuum wavelength: 780 nm
Photon energy: 1.590 eV
Resist index: 1.50
Waist radius w: 600 nm
Gaussian numerical aperture 2/(k0 w): 0.414
Rayleigh length zR: 2174.9 nm
zR/w: 3.6249
Limit sqrt(2) zR/w: 5.1264
Example intensity excess p: 1.050
Example dose excess p^2: 1.1025
Voxel length L: 972.7 nm
Voxel diameter d: 187.4 nm
Voxel ratio L/d: 5.1896
Ratio above limit: 1.23 %
Approach to limit: p, L (nm), d (nm), L/d, above limit (%)
  1.001    137.6    26.8 5.1277 0.025
  1.010    435.0    84.6 5.1392 0.249
  1.050    972.7   187.4 5.1896 1.232
  1.200   1945.3   362.3 5.3692 4.736
  1.500   3075.8   540.3 5.6927 11.047
  2.000   4349.9   706.4 6.1574 20.112
Dose excess 1.1025: photon order, L (nm), d (nm), L/d
  1   1392.6   265.1 5.2540
  2    972.7   187.4 5.1896
  3    790.9   153.0 5.1684
Dumbbell case p: 5.0
  radius at waist: 538.2 nm
  largest radius: 575.4 nm
  distance from waist: 1993 nm
Neglected effects on the near-threshold ratio
  pupil numerical aperture: 1.40
  pupil cut alone: 0.06 %
  nonparaxial, no pupil cut: -8.75 %
  nonparaxial with pupil: -8.64 %
  nonparaxial ratio with pupil: 4.6832
  widening along polarisation, if no plane wave has Ey: 2.36 %
  assumed blur, rms per axis: 50 nm
  blur changes ratio by: -1.21 %
Immersion oil index: 1.518
Assumed nominal focal depth in resist: 50 um
  residual phase error, rms: 0.0512 rad
  loss of peak intensity: 0.194 %
Laser power raised by: 1.0 %
  length changes by: 10.00 %
  diameter changes by: 9.72 %
  ratio changes by: 0.25 %
OK
```
